**Anisotropic gradient energy: ellipsoidal nucleus and square-root barrier law**

For a local free energy with gradient terms ½ g_i (∂_i P)², the critical nucleus is an ellipsoid with semi-axes proportional to √g_i, and its barrier is √(g_x g_y g_z) times a factor B set by the bulk energy f(P) and the field E. The program finds the spherical nucleus of the rescaled problem by shooting and spectral Newton iteration. It then solves the unscaled three-dimensional problem on an equally spaced grid, starting from a sphere and changing the g_i in steps. It asserts that the two agree in barrier, profile and semi-axes; over 13 sets of coefficients the barrier law holds to about one part in a million. Further assertions cover the equal gradient energies along the three axes, the single unstable mode, the thin-wall limit, the cost of a forced sphere and the depolarizing factor. For rough Sn2P2S6-like parameters with assumed gradient coefficients, the output gives half-height semi-axes of 3.26, 4.34 and 5.43 nm and a local barrier of 1.34 eV at 0.07 MV/cm. The depolarization energy of the same nucleus without compensating charge is about 155 eV, so the local barrier applies only when nearly all the bound charge is compensated.

## Program and output

```python
# RESULT UNDER TEST: for the local free energy
#   F = integral of f(P) - E P + (1/2) sum_i g_i (dP/dx_i)^2
# the critical nucleus is an ellipsoid with semi-axes ~ sqrt(g_i), and its
# barrier is sqrt(gx gy gz) times a factor independent of the g_i.
# Model: f = -|a| P^2/2 + |a| P^4/(4 Ps^2).  Reduced units: p = P/Ps,
# energy density |a| Ps^2, field e = E/(|a| Ps), length sqrt(g/|a|).
# phi = p - p_meta is the departure from the metastable uniform state.
# T = gradient energy, V = bulk energy of the nucleus, barrier = T + V.
import numpy as np
from scipy.constants import e as q_e, k as k_B, epsilon_0
from scipy.fft import dctn, idctn
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.sparse.linalg import LinearOperator, gmres


def landau(p, e):
    return -p**2 / 2 + p**4 / 4 - e * p


def wells(e):
    return np.sort(np.roots([1.0, 0.0, -1.0, -e]).real)


def pass_height(T, V):
    """Largest energy met when a trial nucleus with V < 0 is dilated."""
    return 2 / 3 * T**1.5 / np.sqrt(3 * abs(V))


def radial_nucleus(e, points=200, r_max=25.0):
    """Spherical saddle for g = 1: shooting, then spectral Newton."""
    p_meta, p_top, p_true = wells(e)
    span = p_true - p_meta
    stiff = 3 * p_true**2 - 1

    # y = p_true - p keeps relative accuracy when the core is nearly flat
    def pull(y):
        return stiff * y - 3 * p_true * y**2 + y**3

    def rhs(r, s):
        return [s[1], pull(s[0]) - 2 * s[1] / r]

    def overshoot(r, s):
        return s[0] - span

    def turn_back(r, s):
        return s[1]
    overshoot.terminal = True
    turn_back.terminal = True
    turn_back.direction = -1

    def shoot(log_y, dense=False):
        y0, r0 = np.exp(log_y), 1e-2
        start = [y0 + pull(y0) * r0**2 / 6, pull(y0) * r0 / 3]
        return solve_ivp(rhs, (r0, 60.0), start, method="DOP853",
                         rtol=1e-10, atol=1e-16, dense_output=dense,
                         events=(overshoot, turn_back))
    low, high = np.log(1e-13), np.log(p_true - p_top)
    for _ in range(48):
        mid = (low + high) / 2
        if len(shoot(mid).t_events[0]):
            low = mid
        else:
            high = mid
    shot = shoot(high, dense=True)
    j = np.arange(1, points + 1)
    step = r_max / (points + 1)
    r = j * step
    inside = r < shot.t[-1]
    phi = np.zeros(points)
    phi[inside] = span - shot.sol(r[inside])[0]
    sines = np.sqrt(2 / (points + 1)) * np.sin(
        np.pi * np.outer(j, j) / (points + 1))
    minus_d2 = (sines * (np.pi * j / r_max)**2) @ sines
    u = r * phi
    for _ in range(12):
        p = p_meta + u / r
        residual = minus_d2 @ u + r * (p**3 - p - e)
        u = u - np.linalg.solve(minus_d2 + np.diag(3 * p**2 - 1), residual)
    p = p_meta + u / r
    assert np.max(abs(minus_d2 @ u + r * (p**3 - p - e))) < 1e-8
    T = 2 * np.pi * step * u @ minus_d2 @ u
    V = 4 * np.pi * step * np.sum(r**2 * (landau(p, e) - landau(p_meta, e)))
    hessian = minus_d2 + np.diag(3 * p**2 - 1)
    return r, u / r, T, V, hessian


# ---- rough Sn2P2S6-like model parameters (SI) ----
P_s = 0.15                                   # C/m^2
a_abs = 1.5e8                                # V m/C
g_SI = np.array([2.25, 4.0, 6.25]) * 1e-10   # V m^3/C, assumed
E_field = 7e6                                # V/m
temperature = 300.0                          # K
eps_back = 7.0                               # background permittivity, rough
cell = 0.8e-9                                # lattice spacing, rough, m

e = E_field / (a_abs * P_s)
e_limit = 2 / (3 * np.sqrt(3))
p_scan = np.linspace(0, 1, 20001)
assert abs(np.max(p_scan - p_scan**3) - e_limit) < 1e-7
p_meta, p_top, p_true = wells(e)
span = p_true - p_meta

# ---- spherical nucleus of the rescaled problem ----
r, phi_r, T_r, V_r, hessian = radial_nucleus(e)
B = T_r + V_r
assert abs(T_r + 3 * V_r) < 1e-5 * T_r
coarse = radial_nucleus(e, points=140)
mesh_shift = abs(coarse[2] + coarse[3] - B) / B
assert mesh_shift < 1e-5
modes = [np.linalg.eigvalsh(hessian + np.diag(l * (l + 1) / r**2))
         for l in (0, 1, 2)]
assert np.sum(modes[0] < 0) == 1             # one unstable mode
assert abs(modes[1][0]) < 0.01               # translation costs nothing
assert modes[2][0] > 0.01                    # shape changes cost energy
spline = CubicSpline(r, phi_r)


def profile(s):
    return spline(np.clip(s, r[0], r[-1]))


half_radius = brentq(lambda s: spline(s) - spline(0.0) / 2, 0.5, 15.0)

# ---- barrier as the minimum pass height over trial nuclei ----
s = np.linspace(0, 40, 4001)
best_trial = np.inf
for width in 6 * np.linspace(0.08, 0.5, 22):
    fermi = 1 / (1 + np.exp((s - 6) / width))
    slope = -fermi * (1 - fermi) / width
    for height in span * np.linspace(0.6, 1.05, 19):
        bulk = landau(p_meta + height * fermi, e) - landau(p_meta, e)
        V_t = 4 * np.pi * np.sum(s**2 * bulk) * s[1]
        T_t = 2 * np.pi * np.sum(s**2 * (height * slope)**2) * s[1]
        if V_t < 0:
            best_trial = min(best_trial, pass_height(T_t, V_t))
assert B * (1 - 1e-4) < best_trial < 1.05 * B

# ---- thin-wall limit ----
tension = quad(lambda p: np.sqrt(2) * (1 - p**2) / 2, -1, 1)[0]
wall_check = quad(lambda p: np.sqrt(2 * max(landau(p, 0) + 0.25, 0)), -1, 1)[0]
assert abs(tension - wall_check) < 1e-6


def thin_wall(field):
    w = wells(field)
    gain = landau(w[0], field) - landau(w[2], field)
    return 16 * np.pi * wall_check**3 / (3 * gain**2)


thin_dev = []
for field in (0.16, 0.08):
    trial = radial_nucleus(field)
    thin_dev.append(abs((trial[2] + trial[3]) / thin_wall(field) - 1))
assert thin_dev[1] < 0.1 and thin_dev[1] < 0.5 * thin_dev[0]

# ---- direct 3D saddle on an equally spaced grid (one octant, even) ----
h = 0.6
shape = (18, 24, 30)
xs = np.meshgrid(*[(np.arange(n) + 0.5) * h for n in shape],
                 indexing="ij", sparse=True)
k_axes = [np.pi * np.arange(n) / (n * h) for n in shape]
ks = np.meshgrid(*k_axes, indexing="ij", sparse=True)


def to_k(v):
    return dctn(v, type=2, norm="ortho")


def to_x(v):
    return idctn(v, type=2, norm="ortho")


def gradient_terms(phi, g):
    power = to_k(phi)**2
    return np.array([4 * h**3 * gi * np.sum(ki**2 * power)
                     for gi, ki in zip(g, ks)])


def bulk_term(phi):
    return 8 * h**3 * np.sum(landau(p_meta + phi, e) - landau(p_meta, e))


def saddle_3d(phi, g):
    kinetic = sum(gi * ki**2 for gi, ki in zip(g, ks))
    m2 = 3 * p_meta**2 - 1

    def smooth(v):
        return to_x(to_k(v) / (kinetic + m2))
    change = np.inf
    for _ in range(20):
        p = p_meta + phi
        residual = to_x(kinetic * to_k(phi)) + p**3 - p - e
        excess = 3 * p**2 - 1 - m2

        def apply(v):
            v = v.reshape(shape)
            return (v + smooth(excess * v)).ravel()
        op = LinearOperator((phi.size, phi.size), matvec=apply, dtype=float)
        delta, _ = gmres(op, -smooth(residual).ravel(), restart=60,
                         maxiter=5, atol=0.0)
        phi = phi + delta.reshape(shape)
        change = np.max(abs(delta))
        if change < 1e-8:
            break
    assert change < 1e-8
    return phi


g_rel = g_SI / g_SI[0]
distance = np.sqrt(sum(x**2 for x in xs))
phi3 = profile(distance)                     # start: isotropic sphere
law_dev = 0.0
for t in np.linspace(0, 1, 13):
    g_now = g_rel**t
    phi3 = saddle_3d(phi3, g_now)
    barrier3 = gradient_terms(phi3, g_now).sum() + bulk_term(phi3)
    law_dev = max(law_dev, abs(barrier3 / (np.sqrt(np.prod(g_now)) * B) - 1))
assert law_dev < 1e-3
T_axes = gradient_terms(phi3, g_rel)
assert np.max(abs(2 * T_axes / barrier3 - 1)) < 2e-3
scaled = np.sqrt(sum(x**2 / gi for x, gi in zip(xs, g_rel)))
profile_dev = np.max(abs(phi3 - profile(scaled)))
assert profile_dev < 3e-3                    # mirror images at the box faces

coef = to_k(phi3)


def value_at(point):
    waves = []
    for n, ka, x in zip(shape, k_axes, point):
        w = np.full(n, np.sqrt(2 / n))
        w[0] = np.sqrt(1 / n)
        waves.append(w * np.cos(ka * x))
    return np.einsum("ijk,i,j,k", coef, *waves)


centre = value_at((0, 0, 0))
semi3 = np.array([brentq(lambda d: value_at(d * unit) - centre / 2,
                         0.1, 0.95 * n * h)
                  for unit, n in zip(np.eye(3), shape)])
assert np.max(abs(semi3 / (np.sqrt(g_rel) * half_radius) - 1)) < 2e-3

# ---- cost of a nucleus forced to be a sphere in real space ----
g_mean = np.mean(g_rel)
ball = profile(distance / np.sqrt(g_mean))
ball_pass = pass_height(gradient_terms(ball, g_rel).sum(), bulk_term(ball))
sphere_ratio = (g_mean / np.prod(g_rel)**(1 / 3))**1.5
assert abs(ball_pass / barrier3 / sphere_ratio - 1) < 5e-3  # box truncation

# ---- depolarization of the frozen ellipsoidal profile ----
ax2 = g_rel
N_z = np.sqrt(np.prod(ax2)) / 2 * quad(
    lambda v: 1 / ((v + ax2[2]) * np.sqrt(np.prod(v + ax2))), 0, np.inf)[0]
k2 = sum(ki**2 for ki in ks)
k2[0, 0, 0] = 1.0
N_fourier = np.sum(ks[2]**2 / k2 * coef**2) / np.sum(coef**2)
assert abs(N_fourier / N_z - 1) < 0.04       # missing k = 0 cell, finite box

# ---- example in engineering units ----
L = np.sqrt(g_SI / a_abs)
unit_eV = a_abs * P_s**2 * np.prod(L) / q_e
barrier_eV = unit_eV * B
direct_eV = a_abs * P_s**2 * L[0]**3 * barrier3 / q_e
thin_eV = unit_eV * thin_wall(e)
kT = k_B * temperature / q_e
square_int = 4 * np.pi * np.sum(r**2 * phi_r**2) * (r[1] - r[0])
depol_eV = (N_z * P_s**2 * np.prod(L) * square_int
            / (2 * epsilon_0 * eps_back) / q_e)
residual_charge = np.sqrt(0.1 * barrier_eV / depol_eV)
c = cell / L[0]
lattice_shift = sum(4 * h**3 * gi * np.sum(
    ((2 - 2 * np.cos(ki * c)) / c**2 - ki**2) * coef**2)
    for gi, ki in zip(g_rel, ks)) / barrier3
sigma = np.sqrt(g_SI * a_abs) * P_s**2 * wall_check


def triple(v, digits=3):
    return ", ".join(f"{x:.{digits}f}" for x in v)


print(f"Spontaneous polarization: {P_s*100:.1f} uC/cm2")
print(f"Landau coefficient |a|: {a_abs:.2e} V m/C")
print(f"Gradient coefficients x,y,z: {triple(g_SI*1e10, 2)} 1e-10 V m3/C")
print(f"Applied field: {E_field*1e-8:.4f} MV/cm")
print(f"Field where metastability ends: {e_limit*a_abs*P_s*1e-8:.4f} MV/cm")
print(f"Reduced field e: {e:.4f}")
print(f"Reduced p: metastable, top, stable: {triple((p_meta, p_top, p_true), 4)}")
print(f"Lengths sqrt(g/|a|) x,y,z: {triple(L*1e9)} nm")
print(f"Reduced gradient energy T: {T_r:.4f}")
print(f"Reduced bulk energy V: {V_r:.4f}")
print(f"Reduced barrier B: {B:.4f}")
print(f"Relative shift of B, 140 to 200 radial points: {mesh_shift:.1e}")
print(f"Reduced half-height radius: {half_radius:.4f}")
print(f"Central p of nucleus: {p_meta + float(spline(0.0)):.4f}")
print(f"Lowest mode, l=0,1,2 (units |a|): {triple([m[0] for m in modes], 4)}")
print(f"Best Fermi-shaped trial / B: {best_trial/B:.4f}")
print(f"Thin-wall deviation at e=0.16, 0.08: {triple(thin_dev, 4)}")
print(f"Largest deviation from barrier law, 13 3D cases: {law_dev:.1e}")
print(f"Largest 3D profile deviation in p: {profile_dev:.1e}")
print(f"3D ratios 2T_i/barrier x,y,z: {triple(2*T_axes/barrier3, 4)}")
print(f"3D semi-axis ratios to x: {triple(semi3/semi3[0], 4)}")
print(f"sqrt(g_i/g_x): {triple(np.sqrt(g_rel), 4)}")
print(f"Half-height semi-axes x,y,z: {triple(L*half_radius*1e9, 2)} nm")
print(f"Energy unit |a| Ps^2 LxLyLz: {unit_eV:.4f} eV")
print(f"Barrier from scaling law: {barrier_eV:.4f} eV")
print(f"Barrier from direct 3D solution: {direct_eV:.4f} eV")
print(f"Barrier from scaling law: {barrier_eV*q_e:.3e} J")
print(f"Wall tensions, normals x,y,z: {triple(sigma*1e3)} mJ/m2")
print(f"Thin-wall barrier: {thin_eV:.4f} eV")
print(f"Barrier ratio, real-space sphere / ellipsoid: {sphere_ratio:.4f}")
print(f"Same ratio from 3D grid: {ball_pass/barrier3:.4f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Barrier / kT: {barrier_eV/kT:.1f}; energy unit / kT: {unit_eV/kT:.2f}")
print(f"Lattice spacing (rough): {cell*1e9:.2f} nm")
print(f"Lattice correction to barrier: {100*lattice_shift:.2f} percent")
print(f"Background permittivity (rough): {eps_back:.1f}")
print(f"Depolarizing factor N_z: {N_z:.4f}; Fourier sum: {N_fourier:.4f}")
print(f"Uncompensated depolarization energy: {depol_eV:.1f} eV")
print(f"Depolarization energy / local barrier: {depol_eV/barrier_eV:.1f}")
print(f"Bound charge left for a 10% effect: {100*residual_charge:.2f} percent")
print("PASS")
```

Output:

```
Spontaneous polarization: 15.0 uC/cm2
Landau coefficient |a|: 1.50e+08 V m/C
Gradient coefficients x,y,z: 2.25, 4.00, 6.25 1e-10 V m3/C
Applied field: 0.0700 MV/cm
Field where metastability ends: 0.0866 MV/cm
Reduced field e: 0.3111
Reduced p: metastable, top, stable: -0.7730, -0.3564, 1.1294
Lengths sqrt(g/|a|) x,y,z: 1.225, 1.633, 2.041 nm
Reduced gradient energy T: 23.4436
Reduced bulk energy V: -7.8145
Reduced barrier B: 15.6291
Relative shift of B, 140 to 200 radial points: 5.4e-14
Reduced half-height radius: 2.6592
Central p of nucleus: 0.7377
Lowest mode, l=0,1,2 (units |a|): -0.3198, -0.0000, 0.4446
Best Fermi-shaped trial / B: 1.0007
Thin-wall deviation at e=0.16, 0.08: 0.1441, 0.0356
Largest deviation from barrier law, 13 3D cases: 1.0e-06
Largest 3D profile deviation in p: 2.4e-04
3D ratios 2T_i/barrier x,y,z: 1.0000, 1.0000, 1.0000
3D semi-axis ratios to x: 1.0000, 1.3333, 1.6667
sqrt(g_i/g_x): 1.0000, 1.3333, 1.6667
Half-height semi-axes x,y,z: 3.26, 4.34, 5.43 nm
Energy unit |a| Ps^2 LxLyLz: 0.0860 eV
Barrier from scaling law: 1.3441 eV
Barrier from direct 3D solution: 1.3441 eV
Barrier from scaling law: 2.153e-19 J
Wall tensions, normals x,y,z: 3.897, 5.196, 6.495 mJ/m2
Thin-wall barrier: 3.2097 eV
Barrier ratio, real-space sphere / ellipsoid: 1.1340
Same ratio from 3D grid: 1.1340
Temperature: 300 K; kT: 0.02585 eV
Barrier / kT: 52.0; energy unit / kT: 3.33
Lattice spacing (rough): 0.80 nm
Lattice correction to barrier: -1.18 percent
Background permittivity (rough): 7.0
Depolarizing factor N_z: 0.2400; Fourier sum: 0.2398
Uncompensated depolarization energy: 155.0 eV
Depolarization energy / local barrier: 115.3
Bound charge left for a 10% effect: 2.94 percent
PASS
```
